**Negative differential capacitance of a spring-suspended plate**

For plate area $A$, uncharged gap $g_0$ and closure $x$, the relaxed differential capacitance under charge control is $dQ/dV=\varepsilon_0A/(g_0-3x)$, negative for $g_0/3<x<g_0$. The program finds the equilibrium gap from the numerical gradient of the energy, differentiates the voltage numerically, and asserts agreement with this formula at six closures. It also asserts that the voltage peaks at $x=g_0/3$, and that under voltage control there are two equilibria at 0.99 of the peak voltage and none at 1.01. Further assertions cover the stability limit set by a parallel capacitance, the tilt limit $3g_0/5$ for four perfectly matched corner springs (a small mismatch lowers it), and the opposite signs of the slow and fast responses of an undamped plate at $x=g_0/2$. For a 100 µm plate with a 2 µm gap and a 10 N/m spring, the output shows a peak of 16.36 V and a differential capacitance of −88.5 fF at half closure. It also shows that a rough 100 fF pad in parallel limits the stable closure to 0.481 of the gap. Fringing, spring stiffening, thermal motion and field emission are estimated for the same device. The peak voltage is also compared with the rough 300 V Paschen minimum of air, which is not a safe lower bound for breakdown in micrometre gaps.

## Check in Python

```python
"""Spring-suspended parallel-plate capacitor with imposed charge.

Result under test: the relaxed differential capacitance is
    dQ/dV = eps0*A/(g0 - 3*x),
which is negative once the closure x exceeds one third of the gap g0.
Symbols: A plate area, g0 uncharged gap, x closure, g = g0 - x gap,
k spring constant, Q charge, V voltage, u = x/g0 relative closure,
C0 = eps0*A/g0 capacitance of the uncharged device.
Quantities are SI unless noted; energy() returns units of k*g0^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

eps0 = const.epsilon_0
side = 100e-6
gap0 = 2e-6
stiffness = 10.0
temperature = 300.0
thickness = 2e-6            # plate thickness, chosen
density = 2300.0            # rough, silicon
work_function = 4.5         # eV, rough, common metals
enhancement = 50.0          # assumed field enhancement at asperities
pad_capacitance = 100e-15   # rough, bonding pad
gas_minimum = 300.0         # V, rough Paschen minimum of air
cubic_share = 0.1           # cubic/linear spring force at full travel

area = side**2
c_zero = eps0 * area / gap0
energy_unit = stiffness * gap0**2


def ideal_capacitance(gap):
    return eps0 * area / gap


def fringed_capacitance(gap):
    edge = gap / (np.pi * side) * (1 + np.log(2 * np.pi * side / gap))
    return ideal_capacitance(gap) * (1 + edge)**2


def linear_spring(u):
    return u**2 / 2


def cubic_spring(u):
    return u**2 / 2 + cubic_share * u**4 / 4


def energy(u, charge, cap=ideal_capacitance, spring=linear_spring):
    field_part = charge**2 / (2 * cap(gap0 * (1 - u)))
    return field_part / energy_unit + spring(u)


def relaxed_closure(charge, cap=ideal_capacitance, spring=linear_spring):
    h = 1e-4

    def gradient(u):
        return (energy(u + h, charge, cap, spring)
                - energy(u - h, charge, cap, spring)) / (2 * h)
    return brentq(gradient, 0.0, 0.95, xtol=1e-14)


def relaxed_voltage(charge, cap=ideal_capacitance, spring=linear_spring):
    u = relaxed_closure(charge, cap, spring)
    return charge / cap(gap0 * (1 - u))


def voltage_slope(charge, cap=ideal_capacitance, spring=linear_spring):
    step = 1e-3 * charge
    return (relaxed_voltage(charge + step, cap, spring)
            - relaxed_voltage(charge - step, cap, spring)) / (2 * step)


def charge_for(u):
    return np.sqrt(2 * eps0 * area * stiffness * gap0 * u)


# Relaxed response from the energy, against the derived formulas
table = []
for u_target in (0.10, 0.25, 0.30, 0.40, 0.50, 0.60):
    charge = charge_for(u_target)
    u_found = relaxed_closure(charge)
    slope = voltage_slope(charge)
    formula = gap0 * (1 - 3 * u_target) / (eps0 * area)
    assert abs(u_found - u_target) < 1e-8
    assert abs(slope - formula) * c_zero < 1e-5
    h = 1e-3
    curvature = (energy(u_found + h, charge) + energy(u_found - h, charge)
                 - 2 * energy(u_found, charge)) / h**2
    assert abs(curvature - 1) < 1e-6
    relaxed_energy = energy(u_found, charge) * energy_unit
    quartic = (gap0 * charge**2 / (2 * eps0 * area)
               - charge**4 / (8 * (eps0 * area)**2 * stiffness))
    assert abs(relaxed_energy / quartic - 1) < 1e-8
    dq = 1e-3 * charge
    work_slope = (energy(relaxed_closure(charge + dq), charge + dq)
                  - energy(relaxed_closure(charge - dq), charge - dq))
    work_slope *= energy_unit / (2 * dq)
    assert abs(work_slope / relaxed_voltage(charge) - 1) < 1e-5
    table.append((u_found, charge, relaxed_voltage(charge), 1 / slope))


# Turning point of the voltage, located without the one-third rule
def turning_point(cap=ideal_capacitance, spring=linear_spring):
    scale = np.sqrt(eps0 * area * stiffness * gap0)
    charge = brentq(lambda q: voltage_slope(q, cap, spring),
                    0.55 * scale, 1.05 * scale, xtol=1e-22)
    return (relaxed_closure(charge, cap, spring), charge,
            relaxed_voltage(charge, cap, spring))


u_turn, q_turn, v_turn = turning_point()
assert abs(u_turn - 1 / 3) < 1e-5
assert abs(q_turn / np.sqrt(2 * eps0 * area * stiffness * gap0 / 3) - 1) < 1e-5
v_formula = np.sqrt(8 * stiffness * gap0**3 / (27 * eps0 * area))
assert abs(v_turn / v_formula - 1) < 1e-6


# Equilibria under voltage control, from the energy including the source
def voltage_equilibria(voltage):
    u = np.linspace(0.001, 0.97, 6000)
    total = u**2 / 2 - (ideal_capacitance(gap0 * (1 - u)) * voltage**2
                        / (2 * energy_unit))
    force = np.gradient(total, u)[1:-1]
    place = np.where(force[:-1] * force[1:] < 0)[0]
    return [(u[i + 1], force[i + 1] > force[i]) for i in place]


below = voltage_equilibria(0.99 * v_turn)
assert len(below) == 2 and len(voltage_equilibria(1.01 * v_turn)) == 0
assert below[0][0] < 1 / 3 < below[1][0]
assert below[0][1] and not below[1][1]


# Parallel capacitance: curvature matrix in closure and plate charge
def parallel_determinant(u0, parallel):
    q0 = charge_for(u0)
    total = q0 + parallel * q0 / ideal_capacitance(gap0 * (1 - u0))

    def full(u, s):
        rest = (total - s * q0)**2 / (2 * parallel * energy_unit)
        return energy(u, s * q0) + rest
    h = 1e-3
    mid = full(u0, 1.0)
    uu = (full(u0 + h, 1) + full(u0 - h, 1) - 2 * mid) / h**2
    ss = (full(u0, 1 + h) + full(u0, 1 - h) - 2 * mid) / h**2
    us = (full(u0 + h, 1 + h) - full(u0 + h, 1 - h)
          - full(u0 - h, 1 + h) + full(u0 - h, 1 - h)) / (4 * h**2)
    return uu * ss - us**2


for u_test in (0.4, 0.5, 0.8):
    limit = eps0 * area / (gap0 * (3 * u_test - 1))
    assert parallel_determinant(u_test, 0.98 * limit) > 0
    assert parallel_determinant(u_test, 1.02 * limit) < 0
pad_reach = (1 + c_zero / pad_capacitance) / 3
assert parallel_determinant(pad_reach - 0.01, pad_capacitance) > 0
assert parallel_determinant(pad_reach + 0.01, pad_capacitance) < 0


# Tilt of a conducting plate carried by four equal corner springs
def tilt_curvature(u):
    charge = charge_for(u)

    def tilted(s):              # s = edge displacement / g0
        inverse_gap = quad(lambda y: 0.5 / (1 - u + s * y), -1, 1,
                           epsabs=1e-13, epsrel=1e-13)[0]
        field_part = charge**2 / (2 * c_zero * inverse_gap * energy_unit)
        springs = sum((u - s * y)**2 / 8 for y in (-1, -1, 1, 1))
        return field_part + springs
    h = 2e-3
    return (tilted(h) + tilted(-h) - 2 * tilted(0.0)) / h**2


tilt_limit = brentq(tilt_curvature, 0.3, 0.8, xtol=1e-9)
assert abs(tilt_limit - 0.6) < 1e-3


# Edge formula against a boundary-charge solution for two long strips
def strip_capacitance(width, gap, cells=400):
    nodes = -width / 2 * np.cos(np.pi * np.arange(cells + 1) / cells)
    centre = (nodes[1:] + nodes[:-1]) / 2

    def own(z):
        return z * np.log(np.abs(z)) - z

    def other(z):
        return (z * np.log(z**2 + gap**2) / 2 - z
                + gap * np.arctan(z / gap))
    left = centre[:, None] - nodes[None, :-1]
    right = centre[:, None] - nodes[None, 1:]
    matrix = -(own(left) - own(right) - other(left) + other(right))
    density_found = np.linalg.solve(matrix / (2 * np.pi),
                                    np.full(cells, 0.5))
    return np.sum(density_found * np.diff(nodes))


ratio = side / gap0
strip_excess = strip_capacitance(ratio, 1.0) - ratio
edge_excess = (1 + np.log(2 * np.pi * ratio)) / np.pi
assert abs(strip_excess / edge_excess - 1) < 0.03
fringe_share = fringed_capacitance(gap0) / c_zero - 1
u_fringe, _, v_fringe = turning_point(cap=fringed_capacitance)
u_cubic, _, v_cubic = turning_point(spring=cubic_spring)


# Slow and fast charge ramps at half closure, from the equation of motion
# without damping, in scaled units
def ramp_capacitance(periods, rise=1e-3):
    duration = 2 * np.pi * periods

    def charge(t):
        return 1 + rise * (1 - np.cos(np.pi * t / duration)) / 2

    def motion(t, y):
        return [y[1], charge(t)**2 / 2 - y[0]]
    run = solve_ivp(motion, (0, duration), [0.5, 0.0],
                    rtol=1e-10, atol=1e-13)
    change = charge(duration) * (1 - run.y[0, -1]) - 0.5
    return c_zero * rise / change


slow_cap = ramp_capacitance(20)
fast_cap = ramp_capacitance(0.01)
work_gap = gap0 / 2
assert abs(slow_cap / (eps0 * area / (gap0 - 1.5 * gap0)) - 1) < 0.01
assert abs(fast_cap / ideal_capacitance(work_gap) - 1) < 0.01
mass = density * area * thickness
resonance = np.sqrt(stiffness / mass) / (2 * np.pi)

# Thermal spread of the gap at fixed charge, from the Boltzmann weight
q_work = charge_for(0.5)
v_work = relaxed_voltage(q_work)
thermal = const.k * temperature
guess = np.sqrt(thermal / stiffness) / gap0
offset = np.linspace(-8, 8, 2001) * guess
excess = energy(0.5 + offset, q_work) - energy(0.5, q_work)
weight = np.exp(-excess * energy_unit / thermal)
spread = gap0 * np.sqrt(np.sum(weight * offset**2) / np.sum(weight))
assert abs(spread / np.sqrt(thermal / stiffness) - 1) < 1e-3

# Field emission exponent with the image-lowered barrier (eV and nm)
field = v_work / work_gap


def emission_exponent(local_field):
    f = local_field * 1e-9
    image = const.e / (16 * np.pi * eps0) * 1e9
    root = np.sqrt(work_function**2 - 4 * f * image)
    start = (work_function - root) / (2 * f)
    end = (work_function + root) / (2 * f)
    middle, half = (start + end) / 2, (end - start) / 2

    def integrand(angle):
        z = middle - half * np.cos(angle)
        height = work_function - f * z - image / z
        return np.sqrt(max(height, 0.0)) * half * np.sin(angle)
    wave = 2 * np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9
    return wave * quad(integrand, 0, np.pi, limit=400)[0]


smooth_exponent = emission_exponent(field)
rough_exponent = emission_exponent(enhancement * field)
triangle = (4 * np.sqrt(2 * const.m_e) * (work_function * const.e)**1.5
            / (3 * const.e * const.hbar * enhancement * field))
assert 0.8 < rough_exponent / triangle < 1.0

print(f"plate side                        {side*1e6:.0f} um")
print(f"uncharged gap g0                  {gap0*1e6:.1f} um")
print(f"spring constant k                 {stiffness:.0f} N/m")
print(f"uncharged capacitance C0          {c_zero*1e15:.2f} fF")
print("x/g0    Q (pC)   V (V)    dQ/dV (fF)")
for u_row, q_row, v_row, c_row in table:
    print(f"{u_row:.2f}    {q_row*1e12:.3f}    {v_row:.2f}    "
          f"{c_row*1e15:.1f}")
print(f"turning point x/g0                {u_turn:.4f}")
print(f"turning point closure             {u_turn*gap0*1e9:.0f} nm")
print(f"turning point charge              {q_turn*1e12:.3f} pC")
print(f"turning point voltage             {v_turn:.2f} V")
print(f"stable x/g0 at 0.99 of that V     {below[0][0]:.3f}")
print(f"unstable x/g0 at 0.99 of that V   {below[1][0]:.3f}")
print("working point: x = g0/2")
print(f"spring force                      {stiffness*work_gap*1e6:.1f} uN")
print(f"charge density                    {q_work/area*100:.4f} uC/cm2")
print(f"field in gap                      {field*1e-8:.3f} MV/cm")
print(f"slow-ramp capacitance             {slow_cap*1e15:.1f} fF")
print(f"fast-ramp capacitance             {fast_cap*1e15:.1f} fF")
print(f"plate thickness (chosen)          {thickness*1e6:.0f} um")
print(f"plate density (rough)             {density/1000:.1f} g/cm3")
print(f"mechanical resonance              {resonance/1e3:.0f} kHz")
work_limit = eps0 * area / (3 * work_gap - gap0)
print(f"largest parallel C at g0/2        {work_limit*1e15:.1f} fF")
print(f"largest parallel C, full travel   {c_zero/2*1e15:.1f} fF")
print(f"pad capacitance (rough)           {pad_capacitance*1e15:.0f} fF")
print(f"stable reach x/g0 with that pad   {pad_reach:.3f}")
print(f"tilt limit x/g0, corner springs   {tilt_limit:.3f}")
print(f"strip edge excess, computed       {strip_excess:.3f} eps0")
print(f"strip edge excess, formula        {edge_excess:.3f} eps0")
print(f"fringe share of C at g0, estimate {fringe_share*100:.1f} %")
print(f"turning x/g0 with fringing        {u_fringe:.4f}")
print(f"turning voltage with fringing     {v_fringe:.2f} V")
print(f"cubic spring share at full travel {cubic_share*100:.0f} %")
print(f"turning x/g0 with cubic spring    {u_cubic:.4f}")
print(f"turning voltage, cubic spring     {v_cubic:.2f} V")
print(f"temperature                       {temperature:.0f} K")
print(f"thermal spread of gap             {spread*1e9:.4f} nm")
print(f"work function (rough)             {work_function:.1f} eV")
print(f"emission exponent, smooth plate   {smooth_exponent:.0f}")
print(f"assumed field enhancement         {enhancement:.0f}")
print(f"emission exponent, enhanced       {rough_exponent:.0f}")
print(f"Paschen minimum, air (rough)      {gas_minimum:.0f} V")
print(f"peak voltage / that minimum       {v_turn/gas_minimum:.3f}")
print("checks complete")
```

It prints:

```
plate side                        100 um
uncharged gap g0                  2.0 um
spring constant k                 10 N/m
uncharged capacitance C0          44.27 fF
x/g0    Q (pC)   V (V)    dQ/dV (fF)
0.10    0.595    12.10    63.2
0.25    0.941    15.94    177.1
0.30    1.031    16.30    442.7
0.40    1.190    16.13    -221.4
0.50    1.331    15.03    -88.5
0.60    1.458    13.17    -55.3
turning point x/g0                0.3333
turning point closure             667 nm
turning point charge              1.087 pC
turning point voltage             16.36 V
stable x/g0 at 0.99 of that V     0.280
unstable x/g0 at 0.99 of that V   0.389
working point: x = g0/2
spring force                      10.0 uN
charge density                    0.0133 uC/cm2
field in gap                      0.150 MV/cm
slow-ramp capacitance             -88.2 fF
fast-ramp capacitance             88.6 fF
plate thickness (chosen)          2 um
plate density (rough)             2.3 g/cm3
mechanical resonance              74 kHz
largest parallel C at g0/2        88.5 fF
largest parallel C, full travel   22.1 fF
pad capacitance (rough)           100 fF
stable reach x/g0 with that pad   0.481
tilt limit x/g0, corner springs   0.600
strip edge excess, computed       2.161 eps0
strip edge excess, formula        2.149 eps0
fringe share of C at g0, estimate 8.8 %
turning x/g0 with fringing        0.3341
turning voltage with fringing     16.30 V
cubic spring share at full travel 10 %
turning x/g0 with cubic spring    0.3383
turning voltage, cubic spring     16.45 V
temperature                       300 K
thermal spread of gap             0.0204 nm
work function (rough)             4.5 eV
emission exponent, smooth plate   4328
assumed field enhancement         50
emission exponent, enhanced       80
Paschen minimum, air (rough)      300 V
peak voltage / that minimum       0.055
checks complete
```
